# Oxygen Chemical Potential and Gas Pressure at 1000 K

## Problem

An oxide film for a resistive memory is annealed at 1000 K in oxygen gas. The energy needed to create an oxygen vacancy depends on the state of the gas, because the atom that leaves the film must go somewhere. The quantity that describes this is the chemical potential \(\mu_{\rm O}\) of an oxygen atom.

The partial pressure of \(\mathrm{O_2}\) is reduced from \(p_1=1\) bar to \(p_2=10^{-10}\) bar while the temperature stays at 1000 K. Show that \(\mu_{\rm O}\) falls by about 1.0 eV.

Treat the gas as ideal, and assume that oxygen atoms can pass between the molecules and any other phase present, so that equilibrium is reached at each pressure. Energies are in eV and pressures in bar. A shift is always the final value minus the initial one, so a lowering is negative.

## Hints

**Hint 1.** The gas consists of molecules, but the question is about atoms. What does equilibrium of the reaction \(\mathrm{O_2}\rightleftharpoons 2\,\mathrm{O}\) say about the two chemical potentials?

**Hint 2.** For a pure gas, the Gibbs free energy \(G\) is proportional to the number of molecules at fixed temperature and pressure. Compare the differential of \(G=N\mu\) with the general expression for \(dG\).

**Hint 3.** At fixed temperature, one term of the resulting relation drops out. The other needs the volume per molecule as a function of pressure.

**Hint 4.** You do not need the absolute value of the chemical potential. Ask which of its contributions depend on pressure.

## Solution

### From molecules to atoms

Consider a closed vessel at fixed temperature \(T\) and volume \(V\), holding \(n_2\) molecules and \(n_1\) free atoms. Its Helmholtz free energy changes with composition as

\[
dF=\mu_{\rm O_2}\,dn_2+\mu_1\,dn_1 ,
\]

where \(\mu_1\) is the chemical potential of the free atoms. The total number of atoms, \(N_{\rm at}=n_1+2n_2\), is fixed, so \(dn_1=-2\,dn_2\) and

\[
dF=(\mu_{\rm O_2}-2\mu_1)\,dn_2 .
\]

In equilibrium \(F\) is at its minimum. The bracket must therefore vanish, which gives \(\mu_{\rm O_2}=2\mu_1\).

Now add oxygen to the vessel and let the composition adjust. The constraint becomes \(dn_1+2\,dn_2=dN_{\rm at}\), and the free energy changes by

\[
dF=2\mu_1\,dn_2+\mu_1\,dn_1=\mu_1\,(2\,dn_2+dn_1)=\mu_1\,dN_{\rm at}.
\]

The cost of one more oxygen atom, in whatever form it ends up, is thus \(\mu_1\). This cost is what \(\mu_{\rm O}\) means, so

\[
\mu_{\rm O}=\tfrac12\,\mu_{\rm O_2}.
\]

The relation does not require free atoms to be plentiful. They may be very rare, as long as the reaction can reach equilibrium.

A numerical test of the factor one half minimizes the free energy of a model mixture of atoms and molecules, and then repeats the minimization with slightly more and slightly fewer atoms. The cost per atom is \(-1.92341\,kT\), and the chemical potential of the molecules is \(-3.84683\,kT\). Half of the second number agrees with the first to within \(10^{-5}\,kT\).

If an oxide is in equilibrium with the gas, moving an atom from one to the other costs no free energy to first order. The oxygen in the oxide then has the same \(\mu_{\rm O}\). If exchange is too slow, the gas still has the chemical potential calculated here, but the oxide need not have followed it.

### How the chemical potential depends on pressure

For \(N\) molecules of a pure gas, \(G\) is extensive: doubling \(N\) at fixed \(T\) and \(p\) doubles \(G\). Hence \(G\) is \(N\) times a function of \(T\) and \(p\). Since \(\mu=(\partial G/\partial N)_{T,p}\), that function is the chemical potential, and \(G=N\mu\). Its differential is

\[
dG=N\,d\mu+\mu\,dN .
\]

The general thermodynamic expression is

\[
dG=-S\,dT+V\,dp+\mu\,dN .
\]

Equating the two cancels \(\mu\,dN\). Dividing by \(N\), with \(s=S/N\) and \(v=V/N\), leaves

\[
d\mu=-s\,dT+v\,dp .
\]

At fixed temperature \(dT=0\), so for the oxygen molecules \(d\mu_{\rm O_2}=v\,dp\). The volume per molecule is positive, so lowering the pressure lowers the chemical potential.

For an ideal gas \(pV=NkT\), or \(v=kT/p\). Integration from \(p_1\) to \(p_2\) gives

\[
\Delta\mu_{\rm O_2}=\int_{p_1}^{p_2}\frac{kT}{p}\,dp
=kT\ln\frac{p_2}{p_1}.
\]

Halving this gives the shift per atom:

\[
\boxed{\;\Delta\mu_{\rm O}=\frac{kT}{2}\ln\frac{p_2}{p_1}\;}
\]

### The same law from counting states

The thermodynamic argument does not show what happened to the rotation, vibration and electronic states of the molecule. The partition function does. For \(N\) indistinguishable, independent molecules,

\[
Z=\frac{1}{N!}\left(\frac{qV}{\lambda^3}\right)^{N},
\qquad
\lambda=\frac{h}{\sqrt{2\pi mkT}} .
\]

Here \(m\) is the molecular mass and \(q\) is the sum over internal states. Both \(q\) and \(\lambda\) depend on temperature but not on volume. With \(F=-kT\ln Z\) and \(\ln N!\approx N\ln N-N\) for large \(N\),

\[
F=-kT\left[N\ln\frac{qV}{\lambda^3}-N\ln N+N\right].
\]

The derivative with respect to \(N\) at fixed \(T\) and \(V\) is

\[
\mu_{\rm O_2}=-kT\left[\ln\frac{qV}{\lambda^3}-\ln N-1+1\right]
=kT\ln\frac{N\lambda^3}{qV}.
\]

The pressure is \(p=-(\partial F/\partial V)_{T,N}=NkT/V\), so \(N/V=p/kT\) and

\[
\mu_{\rm O_2}=kT\ln\frac{p\,\lambda^3}{q\,kT}.
\]

Subtracting the values at two pressures and one temperature removes \(\lambda\), \(q\) and the factor \(kT\) inside the logarithm. What remains is \(kT\ln(p_2/p_1)\), as before. The choice of energy zero cancels too: adding a constant energy to every molecule adds that constant to \(\mu_{\rm O_2}\) at both pressures.

This form also shows why partial pressure is the right variable in a mixture. The free energies of ideal gases sharing a vessel add, so \(\mu_{\rm O_2}\) is still \(kT\ln(N\lambda^3/qV)\), where \(N\) counts the oxygen molecules alone and \(NkT/V\) is their partial pressure. Diluting oxygen with an inert ideal gas therefore has the same effect on \(\mu_{\rm O}\) as pumping, if the final \(\mathrm{O_2}\) partial pressure is the same.

### Numbers

At 1000 K,

\[
kT=(8.617333\times10^{-5}\ \mathrm{eV/K})(1000\ \mathrm K)=0.086173\ \mathrm{eV}.
\]

Ten decades of pressure give

\[
\ln\frac{p_2}{p_1}=\ln 10^{-10}=-23.0259 .
\]

The shift per molecule is

\[
\Delta\mu_{\rm O_2}=0.086173\times(-23.0259)\ \mathrm{eV}=-1.984\ \mathrm{eV},
\]

and the shift per atom is half of it:

\[
\Delta\mu_{\rm O}=-0.992\ \mathrm{eV}\approx-1.0\ \mathrm{eV}.
\]

This is the lowering that was to be shown. In molar units it is \(-95.7\) kJ per mole of oxygen atoms.

An independent test starts from the free energy of a finite number of molecules. It obtains the pressure from a small change of volume, and the chemical potential from the addition of one molecule. It gives \(-0.9921\) eV per atom, the same as the formula to the digits shown in the numerical output.

### Reading the result

As long as the gas is ideal, each decade contributes \(-0.0992\) eV at 1000 K, whatever the starting pressure, because the logarithm depends on the ratio alone. A working rule at this temperature is therefore 0.1 eV per decade. It also shows how accurately the pressure must be known. A factor of two is 0.301 decade, which corresponds to \(0.301\times0.0992=0.030\) eV. Even a poorly known pressure can thus fix \(\mu_{\rm O}\) fairly well.

The shift is proportional to temperature. The same ten decades at 300 K give \(-0.298\) eV, which is three tenths of the value at 1000 K. This compares two pressures at 300 K. It does not tell us how \(\mu_{\rm O}\) changes when the gas is cooled from 1000 K to 300 K, because \(q\) and \(\lambda\) then change and no longer cancel.

The origin of the lowering is entropy. To see this, write the ideal-gas result as \(\mu_{\rm O_2}=kT\ln(p/p_0)+f(T)\), where \(p_0\) is a fixed reference pressure and \(f\) collects everything that depends on temperature alone. From \(d\mu=-s\,dT+v\,dp\),

\[
s=-\left(\frac{\partial\mu_{\rm O_2}}{\partial T}\right)_p
=-k\ln\frac{p}{p_0}-f'(T).
\]

The enthalpy per molecule is then

\[
\mu_{\rm O_2}+Ts=f(T)-Tf'(T),
\]

which contains no pressure. At fixed temperature, therefore, \(\Delta\mu_{\rm O_2}=-T\Delta s\). The bonds in the molecule have not become stronger by 1.98 eV. Each molecule has \(10^{10}\) times more volume available, and a molecule added to the dilute gas brings a larger gain in entropy.

## Variation 1: a gas that is not quite ideal

**Question.** Suppose that the molecules interact, and that the pressure is described by

\[
p=kT\left(\frac1v+\frac{B}{v^2}\right),
\]

with a second virial coefficient \(B=0.1\ \mathrm{nm^3}\). This is a round model value, not a measured one for oxygen. By how much does the shift per atom change?

**Solution.** Define \(z=pv/kT\), which equals 1 for an ideal gas, and \(x=pB/kT\). Multiplying the equation of state by \(v/kT\) gives \(z=1+B/v\). Since \(v=zkT/p\), we have \(B/v=x/z\), and so

\[
z=1+\frac{x}{z}
\quad\Rightarrow\quad
z^2-z-x=0
\quad\Rightarrow\quad
z=\frac{1+\sqrt{1+4x}}{2}.
\]

The positive sign is chosen because \(z\) must approach 1 as the pressure vanishes. For small \(x\), \(\sqrt{1+4x}\approx1+2x\), hence \(z\approx1+x\). The volume per molecule is then

\[
v=\frac{zkT}{p}\approx\frac{kT}{p}+B .
\]

The relation \(d\mu_{\rm O_2}=v\,dp\) did not assume an ideal gas, so it still applies. Integrating and halving,

\[
\Delta\mu_{\rm O}\approx\frac{kT}{2}\ln\frac{p_2}{p_1}
+\frac{B}{2}(p_2-p_1).
\]

Because \(p_2\ll p_1\), the extra term is close to \(-Bp_1/2\). With \(B=10^{-28}\ \mathrm{m^3}\) and \(p_1=10^5\) Pa, its size is \(5\times10^{-24}\) J, or \(3.12\times10^{-5}\) eV. Numerical integration with the full expression for \(z\) gives the same value to the digits shown.

The correction is about 0.003 % of the shift, so the ideal-gas law is ample here. Its sign can be understood from the starting state. A positive \(B\) represents net repulsion, which raises the chemical potential at 1 bar. Expansion removes this contribution, and the lowering becomes slightly larger. A negative \(B\), representing net attraction, would make it slightly smaller.

About nine tenths of the correction comes from the first decade, between 1 bar and 0.1 bar, because the extra term is proportional to the pressure difference. In this model it grows in proportion to \(p_1\) as long as \(x\) is small. At 1 bar, \(x=2(3.12\times10^{-5})/0.086173=7.2\times10^{-4}\). At several hundred bar \(x\) would no longer be small, and the first-order formula would itself need improvement.

## Variation 2: neutral oxygen vacancies

**Question.** A model oxide has a formation free energy of 2.0 eV for a neutral oxygen vacancy at 1000 K and 1 bar of \(\mathrm{O_2}\). The vacancies are independent of each other. What happens to their formation free energy and to the fraction of vacant oxygen sites at \(10^{-10}\) bar?

**Solution.** Creating a vacancy removes one oxygen atom from the solid and adds it to the gas. The free energy of the solid changes by some amount \(g_0\), and that of the gas rises by \(\mu_{\rm O}\):

\[
g=g_0+\mu_{\rm O}.
\]

Here \(g\) refers to a vacancy on one given site; the number of ways to choose the site is counted separately below. We take \(g_0\) to be independent of the oxygen pressure. The plus sign matters: a lower \(\mu_{\rm O}\) makes the gas a more favourable place for the removed atom, so the vacancy becomes cheaper. With the shift found above,

\[
g_2=g_1+\Delta\mu_{\rm O}=2.000-0.992=1.008\ \mathrm{eV}.
\]

Each site is either filled, with statistical weight 1, or vacant, with weight \(e^{-g/kT}\). The probability that it is vacant is

\[
c=\frac{e^{-g/kT}}{1+e^{-g/kT}}\approx e^{-g/kT}
\qquad (c\ll1).
\]

At 1 bar this gives \(c_1=8.33\times10^{-11}\), and at the lower pressure \(c_2=8.33\times10^{-6}\). The ratio can be found without these numbers. In the dilute limit,

\[
\frac{c_2}{c_1}=e^{-(g_2-g_1)/kT}
=e^{-\Delta\mu_{\rm O}/kT}
=\exp\left(-\frac12\ln\frac{p_2}{p_1}\right)
=\left(\frac{p_1}{p_2}\right)^{1/2}=10^5 .
\]

The square root has the same origin as the factor one half in the chemical potential: one vacancy releases half a molecule. Ten decades in pressure therefore give five decades in vacancy fraction. The temperature cancels from this ratio, although it does not cancel from the energy shift or from the fractions themselves.

An explicit sum over the number of vacancies on a finite set of sites gives a ratio of \(9.9999\times10^4\). The small deficit comes from the denominator of \(c\), which the dilute limit drops. Keeping it multiplies the ratio by \((1+e^{-g_1/kT})/(1+e^{-g_2/kT})\), which is smaller than 1 by about \(8\times10^{-6}\).

The square-root law has four conditions:

- The vacancies must be neutral, unless the Fermi level stays fixed. A charged vacancy also exchanges electrons with the solid, so its formation free energy contains the Fermi level. If the Fermi level moves as the vacancy population changes, the change in \(g\) is no longer \(\Delta\mu_{\rm O}\) alone. The exponent can then differ greatly from one half. For doubly charged vacancies, mass action gives \(c\,n^2\propto p^{-1/2}\), with \(n\) the electron density. If the electrons come from the vacancies themselves, \(n\propto c\) and \(c\propto p^{-1/6}\), so ten decades in pressure give less than two decades in vacancy fraction. If the vacancies compensate a fixed density of acceptors, their number hardly depends on pressure at all.
- The vacancies must be dilute and independent. If they interact, \(g_0\) depends on their concentration and therefore, indirectly, on the pressure.
- The solid must have time to exchange oxygen with the gas. Otherwise its vacancy fraction reflects its earlier history and not the present pressure.
- The oxide must remain the stable phase over the whole pressure range. Below some \(\mu_{\rm O}\) it is reduced to a lower oxide or to the metal. At 1000 K, \(\mathrm{HfO_2}\) is stable far below \(10^{-10}\) bar, but \(\mathrm{CuO}\) turns into \(\mathrm{Cu_2O}\) at roughly \(10^{-4}\) bar.

None of these four conditions on the solid alters the shift of \(\mu_{\rm O}\) in the gas. They decide how the oxide responds to it.

## Computed results

```
temperature: 1000 K
initial O2 pressure: 1 bar
final O2 pressure: 1e-10 bar
Boltzmann constant: 8.617333e-05 eV/K
kT: 0.086173 eV
ln(p2/p1): -23.0259 (no unit)
shift per O2 molecule: -1.9842 eV
shift per O atom, formula: -0.9921 eV
shift per O atom, from free energy: -0.9921 eV
shift per O atom: -95.7 kJ/mol
shift per O atom per decade: -0.09921 eV
same pressure change at 300 K: -0.2976 eV
mixture test, cost of one atom: -1.92341 kT
mixture test, mu of molecule: -3.84683 kT
model virial coefficient B: 0.1 nm^3
nonideal change in size of shift: 3.12e-05 eV per atom
vacancy formation free energy at p1: 2.000 eV
vacancy formation free energy at p2: 1.008 eV
vacancy site fraction at p1: 8.326e-11 (no unit)
vacancy site fraction at p2: 8.326e-06 (no unit)
ratio of vacancy fractions: 9.9999e+04 (no unit)
```
